# Multicomponent Pourbaix diagrams from half-space intersections, certified by direct minimisation: a program that tests the result

```python
"""Two-metal Pourbaix diagram as the lower envelope of affine free energies.

Claim under test: at fixed metal ratio and fixed activities, the equilibrium
free energy is the minimum over two-species assemblages of functions affine
in pH and electrode potential E. A half-space intersection gives all domains.
The independent check is a linear programme over individual species amounts.

Symbols: phi = free energy of one formula unit relative to metals, water,
H+ and electrons (eV); mu = chemical potentials of metals A and B (eV);
m, n = H+ and electrons released on forming a species; E in V against SHE.
All formation energies are round model parameters, not data for a material.
"""
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.optimize import linprog, minimize_scalar, brentq
from scipy.spatial import HalfspaceIntersection

temperature = 298.15
kT = constants.k * temperature / constants.e
nernst = kT * np.log(10.0)
activity = 1.0e-6
total = np.array([0.4, 0.6])
pH_min, pH_max, E_min, E_max = 0.0, 14.0, -1.6, 1.4
scale = np.array([pH_max - pH_min, E_max - E_min])

# name, A atoms, B atoms, O atoms, H atoms, charge, formation energy, dissolved
species = [
    ("A", 1, 0, 0, 0, 0, 0.00, False),
    ("A2+", 1, 0, 0, 0, 2, -1.00, True),
    ("AO", 1, 0, 1, 0, 0, -0.30, False),
    ("HAO2-", 1, 0, 2, 1, -1, 0.80, True),
    ("B", 0, 1, 0, 0, 0, 0.00, False),
    ("B2+", 0, 1, 0, 0, 2, -1.70, True),
    ("B3+", 0, 1, 0, 0, 3, -2.10, True),
    ("B2O3", 0, 2, 3, 0, 0, -3.30, False),
    ("BO4(2-)", 0, 1, 4, 0, -2, 2.60, True),
    ("AB", 1, 1, 0, 0, 0, -0.20, False),
    ("AB2O4", 1, 2, 4, 0, 0, -4.00, False),
]
names = [row[0] for row in species]
metals = np.array([[row[1], row[2]] for row in species], dtype=float)
fraction_A = metals[:, 0] / metals.sum(axis=1)

coefficients = []   # constant, pH slope, E slope
released = []
for name, a_atoms, b_atoms, oxygen, hydrogen, charge, energy, dissolved in species:
    protons = 2 * oxygen - hydrogen
    electrons = protons + charge
    # Conservation of O, H and charge; unknowns: water used, H+ and e- released
    balance = np.array([[1.0, 0.0, 0.0], [2.0, -1.0, 0.0], [0.0, 1.0, -1.0]])
    solved = np.linalg.solve(balance, [oxygen, hydrogen, -charge])
    assert np.allclose(solved, [oxygen, protons, electrons])
    constant = energy + (kT * np.log(activity) if dissolved else 0.0)
    coefficients.append([constant, -protons * nernst, -electrons])
    released.append((protons, electrons))
coefficients = np.array(coefficients, dtype=float)


def species_energy(point):
    return coefficients @ np.array([1.0, point[0], point[1]])


def direct_minimum(point):
    """Minimise over amounts of all species, without listing assemblages."""
    phi = species_energy(point)
    result = linprog(phi, A_eq=metals.T, b_eq=total,
                     bounds=(0, None), method="highs")
    assert result.status == 0
    mu = np.asarray(result.eqlin.marginals)
    reduced = phi - metals @ mu
    assert reduced.min() > -1e-6
    assert abs(mu @ total - result.fun) < 1e-6
    support = frozenset(np.flatnonzero(result.x > 1e-7).tolist())
    coexisting = frozenset(np.flatnonzero(np.abs(reduced) < 1e-6).tolist())
    return result.fun, support, coexisting, mu, result.x


# Every two-species assemblage able to hold the given composition
assemblages, amounts, planes = [], [], []
for i, j in combinations(range(len(species)), 2):
    matrix = metals[[i, j]].T
    if abs(np.linalg.det(matrix)) < 1e-12:
        continue
    quantity = np.linalg.solve(matrix, total)
    if quantity.min() > 1e-9:
        assemblages.append((i, j))
        amounts.append(quantity)
        planes.append(quantity @ coefficients[[i, j]])
planes = np.array(planes)


def plane_values(point):
    return planes @ np.array([1.0, point[0], point[1]])


# Polytope below all planes, inside the window and above a floor
window_corners = [(p, e) for p in (pH_min, pH_max) for e in (E_min, E_max)]
floor = min(plane_values(c).min() for c in window_corners) - 5.0
halfspaces = [[-p[1], -p[2], 1.0, -p[0]] for p in planes]
halfspaces += [[-1, 0, 0, pH_min], [1, 0, 0, -pH_max],
               [0, -1, 0, E_min], [0, 1, 0, -E_max], [0, 0, -1, floor]]
centre = np.array([(pH_min + pH_max) / 2, (E_min + E_max) / 2])
inside = np.append(centre, plane_values(centre).min() - 1.0)
polytope = HalfspaceIntersection(np.array(halfspaces, dtype=float), inside)

vertices = []
for corner in polytope.intersections:
    if abs(corner[2] - plane_values(corner[:2]).min()) > 1e-7:
        continue
    if all(np.max(np.abs(corner[:2] - v)) > 1e-6 for v in vertices):
        vertices.append(corner[:2].copy())
vertices = np.array(vertices)
vertex_planes = np.array([plane_values(v) for v in vertices])
vertex_height = vertex_planes.min(axis=1)

# Domains, their areas and their edges
domains, edges = {}, {}
for k in range(len(planes)):
    members = np.flatnonzero(vertex_planes[:, k] - vertex_height < 1e-7)
    if len(members) < 3:
        continue
    centroid = vertices[members].mean(axis=0)
    offset = (vertices[members] - centroid) / scale
    members = members[np.argsort(np.arctan2(offset[:, 1], offset[:, 0]))]
    px, py = vertices[members].T
    area = 0.5 * abs(np.dot(px, np.roll(py, -1)) - np.dot(py, np.roll(px, -1)))
    if area < 1e-8:
        continue
    domains[k] = (members, centroid, area)
    for start, end in zip(members, np.roll(members, -1)):
        edges.setdefault(frozenset((int(start), int(end))), []).append(k)

# Completeness: the domains tile the window and form a planar map
window_area = scale[0] * scale[1]
assert abs(sum(d[2] for d in domains.values()) - window_area) < 1e-6
assert len(vertices) - len(edges) + len(domains) == 1


def on_border(point):
    return (min(abs(point[0] - pH_min), abs(point[0] - pH_max)) < 1e-6
            or min(abs(point[1] - E_min), abs(point[1] - E_max)) < 1e-6)


# Finite certificate: direct minimum equals the plane at every domain corner
vertex_minimum = [direct_minimum(v) for v in vertices]
certificate_error = 0.0
for k, (members, centroid, area) in domains.items():
    for v in members:
        error = abs(vertex_minimum[v][0] - planes[k] @ [1.0, *vertices[v]])
        certificate_error = max(certificate_error, error)
assert certificate_error < 1e-6

# Each boundary: correct assemblage on either side, three species on it
boundary_step = 1.0e-4   # fraction of the window
boundary_count = side_checks = 0
for ends, neighbours in edges.items():
    start, end = [vertices[v] for v in ends]
    if len(neighbours) == 1:
        assert on_border((start + end) / 2)
        continue
    assert len(neighbours) == 2
    boundary_count += 1
    first, second = [set(assemblages[k]) for k in neighbours]
    assert len(first & second) == 1
    assert direct_minimum((start + end) / 2)[2] == frozenset(first | second)
    direction = (end - start) / scale
    normal = np.array([-direction[1], direction[0]]) / np.linalg.norm(direction)
    for k in neighbours:
        side = np.sign(np.dot((domains[k][1] - start) / scale, normal))
        for part in (0.25, 0.5, 0.75):
            point = start + part * (end - start)
            point = point + side * boundary_step * normal * scale
            assert direct_minimum(point)[1] == frozenset(assemblages[k])
            side_checks += 1

# Interior vertices: four species; number of domains from composition split
interior = []
for v, point in enumerate(vertices):
    if on_border(point):
        continue
    coexisting = sorted(vertex_minimum[v][2])
    meeting = sum(v in d[0] for d in domains.values())
    poorer = sum(fraction_A[i] < total[0] for i in coexisting)
    assert len(coexisting) == 4
    assert meeting == poorer * (4 - poorer)
    interior.append((point[0], point[1], coexisting, meeting))
interior.sort(key=lambda row: row[0])

# Random points, unrelated to the geometry of the diagram
random = np.random.default_rng(7)
random_count, random_error = 200, 0.0
for _ in range(random_count):
    point = np.array([pH_min, E_min]) + random.random(2) * scale
    error = abs(direct_minimum(point)[0] - plane_values(point).min())
    random_error = max(random_error, error)
assert random_error < 1e-6

# Two ions sharing one fixed dissolved total, at their equal-energy potential
b2, b3, oxide = names.index("B2+"), names.index("B3+"), names.index("B2O3")
triple = next(r for r in interior if {b2, b3, oxide} <= set(r[2]))
ion_energy = species_energy(triple[:2])


def mixed_ions(f):
    mixing = kT * (f * np.log(f) + (1 - f) * np.log(1 - f))
    return f * ion_energy[b2] + (1 - f) * ion_energy[b3] + mixing


best = minimize_scalar(mixed_ions, bounds=(1e-9, 1 - 1e-9), method="bounded",
                       options={"xatol": 1e-10})
lowering = min(ion_energy[b2], ion_energy[b3]) - best.fun
shifted_pH = brentq(
    lambda p: species_energy((p, triple[1]))[oxide] / 2 - best.fun, 2.0, 8.0)
pH_shift = shifted_pH - triple[0]
assert abs(lowering - kT * np.log(2)) < 1e-7
assert abs(pH_shift - np.log10(2) / 3) < 1e-5

print(f"T={temperature} K; kT={kT:.6f} eV; kT ln10/e={nernst:.6f} V")
print(f"ion activity={activity:.0e}; A:B={total[0]}:{total[1]}")
print(f"window: pH {pH_min} to {pH_max}; E {E_min} to {E_max} V")
print("SPECIES: formation energy/eV, H+ released, e- released")
for row, (protons, electrons) in zip(species, released):
    print(f"{row[0]:8s} {row[6]:6.2f} {protons:2d} {electrons:2d}")
print(f"candidate assemblages={len(planes)}; domains={len(domains)}")
print("DOMAIN: amounts per metal atom; const/eV, pH/eV, E/(eV/V); area/%")
for k, (members, centroid, area) in domains.items():
    i, j = assemblages[k]
    q, p = amounts[k], planes[k]
    print(f"{names[i]}+{names[j]}: {q[0]:.3f},{q[1]:.3f}; {p[0]:.4f},"
          f"{p[1]:.4f},{p[2]:.2f}; {100 * area / window_area:.2f}")
print("INTERIOR VERTEX: pH, E/V, species, domains meeting")
for pH, E, coexisting, meeting in interior:
    print(f"{pH:.3f} {E:.4f} {','.join(names[i] for i in coexisting)} {meeting}")
value, support, coexisting, mu, optimum = direct_minimum((7.0, 0.0))
held = ", ".join(f"{names[i]}={optimum[i]:.3f}" for i in sorted(support))
print(f"pH 7, E 0 V: {held}; Phi={value:.5f} eV")
print(f"there mu_A={mu[0]:.5f} eV, mu_B={mu[1]:.5f} eV")
mixed = {names.index("AB"), names.index("AB2O4")}
mixed_area = sum(d[2] for k, d in domains.items() if mixed & set(assemblages[k]))
print(f"area wrong in single-metal overlay={100 * mixed_area / window_area:.2f} %")
print(f"map: V={len(vertices)}, edges={len(edges)}, inner edges={boundary_count}")
print(f"side checks={side_checks}; step={boundary_step:.0e} of window")
print(f"step at most {boundary_step * scale[0]:.4f} pH, "
      f"{boundary_step * scale[1]:.4f} V")
print(f"max corner error={certificate_error:.1e} eV")
print(f"{random_count} random points: max error={random_error:.1e} eV")
print(f"fixed total: B2+ share={best.x:.3f}, lowering={1000 * lowering:.2f} meV")
print(f"oxide boundary pH {triple[0]:.3f} to {shifted_pH:.3f}, "
      f"shift={pH_shift:.4f}")
print("all good")
```

Output:

```
T=298.15 K; kT=0.025693 eV; kT ln10/e=0.059159 V
ion activity=1e-06; A:B=0.4:0.6
window: pH 0.0 to 14.0; E -1.6 to 1.4 V
SPECIES: formation energy/eV, H+ released, e- released
A          0.00  0  0
A2+       -1.00  0  2
AO        -0.30  2  2
HAO2-      0.80  3  2
B          0.00  0  0
B2+       -1.70  0  2
B3+       -2.10  0  3
B2O3      -3.30  6  6
BO4(2-)    2.60  8  6
AB        -0.20  0  0
AB2O4     -4.00  8  8
candidate assemblages=30; domains=15
DOMAIN: amounts per metal atom; const/eV, pH/eV, E/(eV/V); area/%
A+B2+: 0.400,0.600; -1.2330,0.0000,-1.20; 4.04
A+B2O3: 0.400,0.300; -0.9900,-0.1065,-1.80; 2.24
A+AB2O4: 0.100,0.300; -1.2000,-0.1420,-2.40; 3.13
A2++B2+: 0.400,0.600; -1.7750,0.0000,-2.00; 3.50
A2++B3+: 0.400,0.600; -2.0150,0.0000,-2.60; 17.16
A2++B2O3: 0.400,0.300; -1.5320,-0.1065,-2.60; 3.07
A2++BO4(2-): 0.400,0.600; 0.8050,-0.2840,-4.40; 9.98
A2++AB2O4: 0.100,0.300; -1.3355,-0.1420,-2.60; 10.39
AO+BO4(2-): 0.400,0.600; 1.2270,-0.3313,-4.40; 9.59
AO+AB2O4: 0.100,0.300; -1.2300,-0.1538,-2.60; 9.55
HAO2-+BO4(2-): 0.400,0.600; 1.5250,-0.3550,-4.40; 4.53
HAO2-+AB2O4: 0.100,0.300; -1.1555,-0.1597,-2.60; 3.36
B+AB: 0.200,0.400; -0.0800,0.0000,0.00; 16.61
B2++AB: 0.200,0.400; -0.4910,0.0000,-0.40; 1.85
B2O3+AB: 0.100,0.400; -0.4100,-0.0355,-0.60; 0.99
INTERIOR VERTEX: pH, E/V, species, domains meeting
4.536 0.8512 A2+,B3+,B2O3,BO4(2-) 3
4.536 -0.4000 A2+,B2+,B3+,B2O3 3
5.536 -0.5775 A2+,B2+,B2O3,AB2O4 3
5.536 0.7526 A2+,B2O3,BO4(2-),AB2O4 3
5.958 -0.6775 A,A2+,B2+,AB2O4 4
6.381 -0.7275 A,B2+,B2O3,AB2O4 3
7.508 -0.9275 A,B2+,B2O3,AB 4
8.071 -1.0275 B,B2+,B2O3,AB 3
8.916 -0.6775 A,A2+,AO,AB2O4 3
8.916 0.4859 A2+,AO,BO4(2-),AB2O4 4
12.594 0.1233 AO,HAO2-,BO4(2-),AB2O4 4
12.594 -0.8950 A,AO,HAO2-,AB2O4 3
pH 7, E 0 V: A2+=0.100, AB2O4=0.300; Phi=-2.32937 eV
there mu_A=-1.35496 eV, mu_B=-2.97898 eV
area wrong in single-metal overlay=45.88 %
map: V=28, edges=42, inner edges=26
side checks=156; step=1e-04 of window
step at most 0.0014 pH, 0.0003 V
max corner error=1.8e-15 eV
200 random points: max error=1.8e-15 eV
fixed total: B2+ share=0.500, lowering=17.81 meV
oxide boundary pH 4.536 to 4.636, shift=0.1003
all good
```
